# Appendix: Quantum capacitance of monolayer graphene at finite temperature

## Premises and conventions

The system is a large, uniform graphene sheet that serves as the channel of a device and is gated through an ionic liquid. The derivation rests on the following premises.

1. Near each of two valleys, labelled $\tau=\pm1$, the electrons obey the Dirac Hamiltonian
$$H_\tau=\hbar v\,(\tau k_x\sigma_x+k_y\sigma_y), \tag{1}$$
where $\mathbf k$ is the wave vector measured from the valley centre, $v$ is a constant velocity, and $\sigma_x,\sigma_y$ are Pauli matrices acting on the two sublattice amplitudes. Each state is doubly degenerate in spin. The linear bands are continued to all energies.
2. Electrons interact through the mean electrostatic potential alone. This potential is uniform over the sheet and shifts all band energies rigidly.
3. The sheet is in thermal equilibrium at temperature $T>0$. Its electrons follow the Fermi–Dirac distribution.
4. The sheet is neutral when the number of electrons in the upper band equals the number of empty states in the lower band.
5. The double layer between sheet and liquid is a linear capacitor with constant capacitance $C_{\rm dl}$ per area.
6. The bulk of the liquid is an equipotential, and a reference electrode in it keeps a fixed potential step to the liquid.

The elementary charge is $e>0$. The energy $E$ and the chemical potential $\mu$ are both measured from the Dirac point, the energy at which the two bands touch. The reduced chemical potential is $\eta=\mu/kT$, with $k$ without subscript or bold type denoting the Boltzmann constant; the length of the wave vector is written $|\mathbf k|$. All densities, charges and capacitances are per unit area.

The quantum capacitance is defined by
$$C_Q=e^2\,\frac{d(n-p)}{d\mu}, \tag{2}$$
where $n$ is the density of electrons in the upper band and $p$ the density of holes in the lower band. The derivative is taken at constant temperature.

## Spectrum and density of states

The Pauli matrices satisfy $\sigma_x^2=\sigma_y^2=1$ and $\sigma_x\sigma_y+\sigma_y\sigma_x=0$. Squaring (1) therefore removes the cross terms and, because $\tau^2=1$, leaves
$$H_\tau^2=\hbar^2v^2(k_x^2+k_y^2)\,\mathbb 1 .$$
Each eigenvalue of $H_\tau$ thus has the square $\hbar^2v^2|\mathbf k|^2$. The trace of $H_\tau$ is zero, so the two eigenvalues have opposite signs:
$$E_\pm(\mathbf k)=\pm\hbar v|\mathbf k| . \tag{3}$$

With periodic boundary conditions on a sheet of area $A$, the allowed wave vectors have the density $A/(2\pi)^2$ in the plane of $\mathbf k$. Two spins and two valleys give a factor 4. The number of upper-band states per area with energy between 0 and $E$ is the number inside the circle of radius $E/\hbar v$:
$$N(E)=\frac{4}{(2\pi)^2}\,\pi\left(\frac{E}{\hbar v}\right)^2=\frac{E^2}{\pi\hbar^2v^2}.$$
Differentiation with respect to $E$ gives the density of states of the upper band. The lower band is its mirror image by (3), so that for both signs of energy
$$g(E)=D\,|E|,\qquad D=\frac{2}{\pi\hbar^2v^2}. \tag{4}$$

## Carrier densities

The occupation of a state at energy $E$ is
$$f(E)=\frac{1}{e^{(E-\mu)/kT}+1}.$$
The electron density is the integral of $g f$ over positive energies. With $E=kT\,x$ it becomes
$$n=\int_0^\infty D\,E\,f(E)\,dE=D\,(kT)^2F_1(\eta),\qquad F_1(\eta)=\int_0^\infty\frac{x\,dx}{e^{x-\eta}+1}. \tag{5}$$

A hole is an empty state of the lower band, and the probability that a state is empty is
$$1-f(E)=\frac{1}{e^{-(E-\mu)/kT}+1}.$$
With $E=-kT\,x$ the exponent becomes $x+\eta$, and the hole density is
$$p=\int_{-\infty}^0 D\,|E|\,[1-f(E)]\,dE=D\,(kT)^2F_1(-\eta). \tag{6}$$
The difference of (5) and (6) is the net electron density,
$$n-p=D\,(kT)^2\,[F_1(\eta)-F_1(-\eta)]. \tag{7}$$
It is an odd function of $\mu$ and vanishes at $\mu=0$. By premise 4 the charge of the sheet is $-e(n-p)$.

## Derivative with respect to the chemical potential

The derivative of $F_1$ may be taken under the integral sign. For $|\eta|\le M$ the derivative of the integrand with respect to $\eta$ is positive and smaller than $x\,e^{M-x}$, which is integrable on $(0,\infty)$.

The Fermi factor depends on $x-\eta$ alone, so its derivative with respect to $\eta$ is minus its derivative with respect to $x$. Integration by parts then gives
$$F_1'(\eta)=-\int_0^\infty x\,\frac{d}{dx}\!\left(\frac{1}{e^{x-\eta}+1}\right)dx=\int_0^\infty\frac{dx}{e^{x-\eta}+1}.$$
The boundary term vanishes at the lower limit because of the factor $x$, and at the upper limit because the Fermi factor decays exponentially.

The function $-\ln(1+e^{\eta-x})$ has the derivative $1/(e^{x-\eta}+1)$ with respect to $x$. It is zero for $x\to\infty$ and equals $-\ln(1+e^\eta)$ at $x=0$. Hence
$$F_1'(\eta)=\ln(1+e^{\eta}). \tag{8}$$

In (7) the second term contributes with a positive sign, since $-\,dF_1(-\eta)/d\eta=F_1'(-\eta)$. Electrons and holes therefore add in the capacitance, although they subtract in the charge. With $d\eta/d\mu=1/kT$,
$$\frac{d(n-p)}{d\mu}=D\,kT\left[\ln(1+e^\eta)+\ln(1+e^{-\eta})\right].$$
The product of the two arguments is
$$(1+e^\eta)(1+e^{-\eta})=2+e^\eta+e^{-\eta}=2(1+\cosh\eta).$$
Insertion into (2), with $D$ from (4), yields the quantum capacitance at finite temperature:
$$\boxed{\,C_Q=\frac{2e^2kT}{\pi\hbar^2v^2}\,\ln\!\left[2\left(1+\cosh\frac{\mu}{kT}\right)\right]\,} \tag{9}$$

The same result can be read as a thermal average of the density of states. Since $\partial f/\partial\mu=-\partial f/\partial E$, the steps above are equivalent to
$$C_Q=e^2\int_{-\infty}^{\infty}g(E)\left(-\frac{\partial f}{\partial E}\right)dE . \tag{10}$$
The weight $-\partial f/\partial E$ is positive and integrates to 1. It samples states on both sides of the Dirac point, which is why $C_Q$ stays positive at $\mu=0$ even though $g(0)=0$.

## Minimum and limits

**Minimum.** The derivative of the logarithm in (9) is
$$\frac{d}{d\eta}\ln[2(1+\cosh\eta)]=\frac{\sinh\eta}{1+\cosh\eta}=\tanh\frac{\eta}{2}.$$
It is negative for $\eta<0$, zero at $\eta=0$ and positive for $\eta>0$. The quantum capacitance therefore has a single minimum, which lies at the Dirac point. There the logarithm equals $\ln4=2\ln2$, so
$$C_{Q,\min}=\frac{4\ln2\;e^2kT}{\pi\hbar^2v^2}. \tag{11}$$
The minimum is proportional to the absolute temperature. The second derivative of the logarithm at $\eta=0$ is $1/2$, and the expansion around the minimum starts as $2\ln2+\eta^2/4$.

**Large chemical potential.** Taking a factor $e^{|\eta|}$ out of the product of the two arguments gives
$$2(1+\cosh\eta)=e^{|\eta|}\left(1+e^{-|\eta|}\right)^2,$$
and thus
$$C_Q=e^2D\left[\,|\mu|+2kT\ln\!\left(1+e^{-|\mu|/kT}\right)\right]. \tag{12}$$
The second term is positive. Because $\ln(1+y)<y$ for $y>0$, it is smaller than $2kT\,e^{-|\mu|/kT}$. For $|\mu|\gg kT$ the quantum capacitance therefore tends to
$$C_Q\to\frac{2e^2|\mu|}{\pi\hbar^2v^2},$$
which is $e^2g(\mu)$. The relative excess of (9) over this limit is below $2e^{-|\eta|}/|\eta|$.

**Crossover.** The limiting line $e^2D|\mu|$ reaches the height of the minimum (11) at $|\mu|=2\ln2\,kT$. At this point $e^{|\eta|}=4$, and the argument of the logarithm in (9) is $(1+4)(1+1/4)=25/4$. The quantum capacitance there exceeds the common value of the two limiting expressions by the factor $\ln(25/4)/\ln4=$ 1.32.

## Series connection with the double layer

Let $\phi_s$ and $\phi_l$ be the electrostatic potentials of the sheet and of the bulk liquid. By premise 2 the Dirac point lies at the energy $E_0-e\phi_s$, with a constant $E_0$. The Fermi level of the sheet is then $E_0-e\phi_s+\mu$. By premise 6 the Fermi level of the reference electrode is $E_1-e\phi_l$, with another constant $E_1$.

The gate voltage $V$ is the voltage of the reference electrode relative to the sheet. A positive voltage lowers the electron level of the electrode, so $eV$ equals the Fermi level of the sheet minus that of the electrode:
$$V=(\phi_l-\phi_s)+\frac{\mu}{e}+\frac{E_0-E_1}{e}.$$

The liquid side of the double layer carries the countercharge $Q=e(n-p)$. By premise 5, $\phi_l-\phi_s=Q/C_{\rm dl}+\Delta$ with a constant $\Delta$. All constants combine into the voltage $V_D=\Delta+(E_0-E_1)/e$, and
$$V-V_D=\frac{\mu}{e}+\frac{e(n-p)}{C_{\rm dl}}. \tag{13}$$
Both terms on the right increase with $\mu$ and vanish at $\mu=0$. Each gate voltage thus fixes one chemical potential, and $V_D$ is the voltage at which the sheet is neutral.

The measured differential capacitance is $C=dQ/dV$. Definition (2) is equivalent to $dQ/d\mu=C_Q/e$. Differentiating (13) with respect to $Q$ gives
$$\frac{1}{C}=\frac{dV}{dQ}=\frac{1}{C_Q}+\frac{1}{C_{\rm dl}}. \tag{14}$$
The quantum capacitance and the double-layer capacitance are in series. Since $C$ grows with $C_Q$ at constant $C_{\rm dl}$, the minimum of $C$ also lies at $V=V_D$.

## Chemical potential at a given gate voltage

Equation (13) can be solved in closed form, with a bounded error, when $\mu$ is several times $kT$. By (8),
$$\frac{d}{d\eta}\left[F_1(\eta)+F_1(-\eta)\right]=\ln\frac{1+e^\eta}{1+e^{-\eta}}=\eta .$$
At $\eta=0$ an expansion of the Fermi factor in powers of $e^{-x}$ gives
$$F_1(0)=\sum_{m=1}^\infty\frac{(-1)^{m+1}}{m^2}=\frac{\pi^2}{12}.$$
Integration from 0 to $\eta$ then yields
$$F_1(\eta)+F_1(-\eta)=\frac{\eta^2}{2}+\frac{\pi^2}{6}. \tag{15}$$
Eliminating $F_1(\eta)$ from (7) gives
$$n-p=\frac D2\left[\mu^2+\frac{\pi^2}{3}(kT)^2-4(kT)^2F_1(-\eta)\right]. \tag{16}$$
Dropping the 1 in the denominator of $F_1(-\eta)$ enlarges the integrand, so $0<F_1(-\eta)<e^{-\eta}$.

Let $U=e(V-V_D)>0$ and $a=e^2D/(2C_{\rm dl})$. Without the last term of (16), equation (13) becomes the quadratic equation
$$U=\mu_q+a\left[\mu_q^2+\frac{\pi^2}{3}(kT)^2\right].$$
For $U>a\pi^2(kT)^2/3$ it has one positive root,
$$\mu_q=\frac{1}{2a}\left[-1+\sqrt{1+4a\left(U-\frac{a\pi^2(kT)^2}{3}\right)}\,\right]. \tag{17}$$

The right-hand side of the quadratic equation, taken at the true $\mu$, equals $U+4a(kT)^2F_1(-\eta)$. It is therefore larger than at $\mu_q$. Its slope exceeds 1 for positive argument. It follows that
$$0<\mu-\mu_q<4a(kT)^2e^{-\mu_q/kT}, \tag{18}$$
where $e^{-\eta}<e^{-\mu_q/kT}$ has been used.

## Numerical illustration

The double layer of the ionic liquid has $C_{\rm dl}=$ 20 µF/cm², and the temperature is 300 K. The velocity of the model sheet is assumed to be $v=$ 10⁶ m/s. The gate is set to $V-V_D=$ 0.3 V. The results below belong to this model.

The thermal energy is $kT=$ 25.9 meV. Equation (4) gives $D=$ 1.47 × 10¹⁴ eV⁻² cm⁻², and the coefficient in (17) is $a=$ 0.589 eV⁻¹.

**At neutrality,** (11) gives $C_{Q,\min}=$ 0.844 µF/cm². The series rule (14) then gives a total capacitance of 0.810 µF/cm².

**At the chosen gate voltage,** (17) gives $\mu_q=$ 259 meV, and the bound (18) on its error is 7.0 × 10⁻⁵ meV. The numerical root of (13) with the full density (7) is $\mu=$ 259 meV, or $\eta=$ 10.0. The remaining quantities follow from this root:

| Quantity | Equation | Value |
|---|---|---|
| Net electron density $n-p$ | (7) | 5.10 × 10¹² cm⁻² |
| Voltage share $\mu/e$ | (13) | 0.259 V |
| Voltage share $e(n-p)/C_{\rm dl}$ | (13) | 0.0408 V |
| Quantum capacitance $C_Q$ | (9) | 6.10 µF/cm² |
| Total capacitance $C$ | (14) | 4.68 µF/cm² |

At both gate voltages $C_Q$ is smaller than $C_{\rm dl}$, so the quantum capacitance contributes the larger term to $1/C$. At the chosen gate voltage more than half of $V-V_D$ goes into moving the Fermi level relative to the Dirac point. The total capacitance of the model device rises from 0.810 µF/cm² at neutrality to 4.68 µF/cm² at this voltage.